# Threshold momentum transfer and Debye screening in GaN impact ionization

A Monte Carlo simulation of avalanche in a GaN device can read its impact-ionization rate from a table. The programmer must decide whether one table will do, or whether the Coulomb matrix element must be recomputed whenever the local electron density changes. The answer hangs on the wave vector $q$ that the fast electron hands over, compared with the inverse screening length of the free electrons.

## An estimate in three lines

Creating an electron-hole pair costs at least the gap $E_g$. An electron of mass $m_e$ with this kinetic energy has the wave vector $\kappa=\sqrt{2m_eE_g}/\hbar$. It must give up most of its energy, hence most of its momentum, so $q\approx\kappa$.

For GaN take the rough values $E_g=3.4$ eV and $m_e=0.20\,m_0$. With $\hbar^2/2m_0=0.0381$ eV nm$^2$,

$$\kappa^2=\frac{0.20\times3.4}{0.0381}\ \text{nm}^{-2}=17.85\ \text{nm}^{-2},\qquad \kappa\approx4.2\ \text{nm}^{-1}.$$

The Debye length at $10^{17}$ cm$^{-3}$ and 300 K is $\lambda_D\approx11.3$ nm, from the formula derived below. Thus $\kappa\lambda_D\approx48$. Screening changes the squared matrix element by about $2/(\kappa\lambda_D)^2$, or 0.09 %. The collision probes distances far shorter than the screening length.

## The threshold from conservation laws

Let both band edges lie at zone centre, with isotropic parabolic bands, and measure energy from the conduction-band edge. The hole has mass $m_h$; its wave vector $\mathbf k_h$ is minus that of the missing valence electron. The process is direct, without phonons or a reciprocal-lattice vector.

The fast electron goes from $\mathbf k_1$ to $\mathbf k_1'=\mathbf k_1-\mathbf q$ and loses

$$\frac{\hbar^2}{2m_e}\left(k_1^2-|\mathbf k_1-\mathbf q|^2\right)=\frac{\hbar^2}{2m_e}\left(2\mathbf k_1\cdot\mathbf q-q^2\right).$$

The new pair has total wave vector $\mathbf k_2'+\mathbf k_h=\mathbf q$. With $M=m_e+m_h$, write

$$\mathbf k_2'=\frac{m_e}{M}\mathbf q+\mathbf p,\qquad \mathbf k_h=\frac{m_h}{M}\mathbf q-\mathbf p.$$

In the kinetic energy the terms in $\mathbf q\cdot\mathbf p$ cancel, because each equals $\hbar^2\mathbf q\cdot\mathbf p/M$ with opposite sign. The pair therefore costs

$$E_g+\frac{\hbar^2q^2}{2M}+\frac{\hbar^2p^2}{2m_r},\qquad \frac1{m_r}=\frac1{m_e}+\frac1{m_h}.$$

The last term is not negative, and it vanishes when electron and hole have the same velocity. The loss must cover at least the first two terms. Multiplying this condition by $2m_e/\hbar^2$ gives

$$2\mathbf k_1\cdot\mathbf q-q^2\ge\kappa^2+\frac{m_e}{M}q^2 .$$

For given lengths the left side is largest when $\mathbf q$ is parallel to $\mathbf k_1$. The process is thus possible if some $q$ satisfies

$$Aq^2-2k_1q+\kappa^2\le0,\qquad A=1+\frac{m_e}{M}=\frac{1+2\mu}{1+\mu},\qquad \mu=\frac{m_e}{m_h}.$$

The roots of the quadratic are

$$q_\pm=\frac{k_1\pm\sqrt{k_1^2-A\kappa^2}}{A}.$$

They first become real at $k_1^2=A\kappa^2$, where they coincide. The threshold energy and transfer follow:

$$E_{th}=\frac{\hbar^2A\kappa^2}{2m_e}=AE_g,\qquad q_{th}=\frac{k_1}{A}=\frac{\kappa}{\sqrt A},\qquad q_{th}^2=\frac{2m_eE_g}{\hbar^2}\,\frac{1+\mu}{1+2\mu}.$$

A very heavy hole, $\mu\to0$, absorbs momentum at no energy cost. Then $E_{th}\to E_g$ and $q_{th}\to\kappa$. A very light hole, $\mu\to\infty$, gives $E_{th}\to2E_g$ and $q_{th}^2\to\kappa^2/2$. For any mass ratio $q_{th}^2$ lies between these limits, so with parabolic bands the uncertain hole mass has limited influence on the transfer.

At threshold $\mathbf p=0$, and the two final electrons have

$$\mathbf k_2'=\frac{m_e}{M}\mathbf q,\qquad \mathbf k_1'=\mathbf k_1-\mathbf q=(A-1)\mathbf q=\frac{m_e}{M}\mathbf q .$$

They are equal. This matters because the final electrons are identical particles: besides the direct amplitude, with transfer $\mathbf k_1-\mathbf k_1'$, there is an exchange amplitude with transfer $\mathbf k_1-\mathbf k_2'$. At threshold both transfers equal $\mathbf q$. Screening then multiplies both amplitudes by one factor, and every term of the squared amplitude by its square.

With $m_h=1.0\,m_0$, also a rough value, $\mu=0.20$ and $A=1.4/1.2=1.167$. Hence

$$E_{th}=1.167\times3.4\ \text{eV}=3.97\ \text{eV},\qquad q_{th}^2=\frac{17.85}{1.167}\ \text{nm}^{-2}=15.30\ \text{nm}^{-2},$$

so $q_{th}=3.91$ nm$^{-1}$, a momentum of $4.1\times10^{-25}$ kg m/s. The incoming electron has $k_1=4.56$ nm$^{-1}$, and each outgoing electron has 0.65 nm$^{-1}$.

## The screened matrix element

Consider a static charge $Q$ among electrons of mean density $n$, neutralized by uniform fixed donors. In a potential $\phi$ the dilute gas has density $n\exp(e\phi/kT)$, with $e>0$. For $e|\phi|\ll kT$ the induced charge density is

$$en-en\,e^{e\phi/kT}\approx-\frac{e^2n}{kT}\phi .$$

Poisson's equation in a background of relative permittivity $\varepsilon$ becomes

$$\nabla^2\phi=q_D^2\phi-\frac{Q}{\varepsilon\varepsilon_0}\delta(\mathbf r),\qquad q_D^2=\frac1{\lambda_D^2}=\frac{e^2n}{\varepsilon\varepsilon_0kT}.$$

In a Fourier transform $\nabla^2$ becomes $-q^2$, so

$$\phi_q=\frac{Q}{\varepsilon\varepsilon_0}\,\frac1{q^2+q_D^2}.$$

Without the gas the last factor is $1/q^2$. The Bloch overlaps in the matrix element are taken as unchanged by so dilute a gas, and they cancel in the ratio. With $x=q_D^2/q^2$ the fractional reduction of the squared element is

$$\delta=1-\frac{1}{(1+x)^2}=\frac{2x+x^2}{(1+x)^2}\approx2x\qquad(x\ll1).$$

The linearization fails close to a point charge, where $e|\phi|$ exceeds $kT$. For a single electron charge at the settings below, this region reaches out to about 4 nm, far beyond the distance $1/q_{th}\approx0.26$ nm that the collision probes. The result is therefore a linear-response estimate, not an accurate picture of the gas near the charge.

For $\varepsilon=9$, $n=10^{17}$ cm$^{-3}$ and $kT=0.02585$ eV, the formula gives $\lambda_D=11.34$ nm and $q_D^2=0.00778$ nm$^{-2}$. Then

$$x=\frac{0.00778}{15.30}=5.08\times10^{-4},\qquad \delta=0.10\ \%.$$

Take one percent as the tolerated error of a fixed table. The reduction is a tenth of this limit. Reaching the limit requires $(1+x)^{-2}=0.99$, or $x=0.00504$. At the same density this means

$$q=\frac{q_D}{\sqrt{0.00504}}=\frac{0.0882}{0.0710}\ \text{nm}^{-1}=1.24\ \text{nm}^{-1}.$$

This number is more useful than the threshold itself: within static Debye screening at these settings, any single Coulomb term with a larger transfer has its square reduced by less than one percent, whatever the bands. In a crystal one matrix element can add several such terms, whose transfers differ by reciprocal-lattice vectors. If they partly cancel, the sum can change by a larger fraction. If $q_{th}$ is held fixed instead, the limit is reached near $10^{18}$ cm$^{-3}$. That density is no longer small beside the effective density of states, $2.2\times10^{18}$ cm$^{-3}$, so the Debye formula is only a guide there.

## Electrons above threshold

Avalanche electrons do not all ionize at threshold. Above it, transfers from $q_-$ to $q_+$ are allowed, and the smallest is the most sensitive to screening. With $s=k_1/\sqrt{A\kappa^2}=\sqrt{E_1/E_{th}}$, where $E_1$ is the energy of the fast electron,

$$q_-=q_{th}\left(s-\sqrt{s^2-1}\right).$$

At $E_1=1.5E_{th}$ this is 2.03 nm$^{-1}$ and $\delta=0.38$ %. At $2E_{th}$ it is 1.62 nm$^{-1}$ and $\delta=0.59$ %. For large $s$ the bracket tends to $1/2s$, so $q_-\to\kappa^2/2k_1=E_g/\hbar v_1$, with $v_1=\hbar k_1/m_e$. A faster electron can deliver the gap energy with less momentum.

The one-percent limit is met when $s-\sqrt{s^2-1}=r$, with $r=1.24/3.91=0.318$. Since the reciprocal of the left side is $s+\sqrt{s^2-1}$, adding the two gives $s=(r+1/r)/2=1.73$, or $E_1\approx12$ eV. Parabolic bands have no meaning at such an energy; the figure shows only that the model's own limit is remote. Away from threshold these values of $\delta$ apply to the direct or the exchange element separately. Their interference can change by a different fraction. For parallel spins the two amplitudes subtract. With plain Coulomb terms of transfers $q_1$ and $q_2$, the difference is

$$\frac1{q_1^2+q_D^2}-\frac1{q_2^2+q_D^2}=\frac{q_2^2-q_1^2}{(q_1^2+q_D^2)(q_2^2+q_D^2)},$$

so for weak screening its square is reduced by about the sum of the two separate values of $\delta$.

## Does the gas really screen like this?

Debye's formula assumes a slow, smooth disturbance. The collision is neither. To see the consequence, let a potential energy $Ue^{i(\mathbf q\cdot\mathbf r-\omega t)}$ plus its complex conjugate act on a gas electron of wave vector $\mathbf k$ and energy $E_k$. To first order its wave function is the original plane wave times

$$1+a\,e^{i(\mathbf q\cdot\mathbf r-\omega t)}+b\,e^{-i(\mathbf q\cdot\mathbf r-\omega t)} .$$

Put $W=\hbar\omega$ and take $U$ real. Matching each component in the Schrödinger equation gives $(E_k+W)a=E_{k+q}a+U$ and $(E_k-W)b=E_{k-q}b+U$. The density ripple per electron is $a+b^*$. Define $E_q=\hbar^2q^2/2m_e$ and $\xi=\hbar^2\mathbf k\cdot\mathbf q/m_e$, so that $E_{k\pm q}-E_k=E_q\pm\xi$. The thermal average is even in $\xi$, and the ripple becomes $nUX$ with

$$X=\left\langle\frac1{W-E_q-\xi}\right\rangle-\left\langle\frac1{W+E_q+\xi}\right\rangle .$$

The ripple adds its own potential energy, $e^2nUX/(\varepsilon\varepsilon_0q^2)=x\,kT\,X\,U$. Hence $U=U_{ext}+x\,kT\,XU$, and the applied potential energy $U_{ext}$ is divided by

$$\varepsilon_{gas}=1-x\,kT\,X .$$

For a Maxwellian gas $\xi$ is Gaussian with variance $\sigma^2=(\hbar^2q/m_e)^2(m_ekT/\hbar^2)=2E_qkT$. Call the principal-value average $G(a)=\langle1/(a-\xi)\rangle$, where $a$ is now an energy. Writing $1/u=\int_0^\infty\sin(ut)\,dt$ in the sense of a convergence factor and averaging over $\xi$ gives

$$G(a)=\int_0^\infty\sin(at)\,e^{-\sigma^2t^2/2}\,dt .$$

Differentiating and integrating by parts yields $G'=(1-aG)/\sigma^2$ with $G(0)=0$. The Dawson function $D(z)=e^{-z^2}\int_0^ze^{t^2}dt$ obeys $D'=1-2zD$, so $G(a)=(\sqrt2/\sigma)\,D(a/\sqrt2\sigma)$.

In the static case $W=0$, and $X=-2G(E_q)$. With $y=E_q/\sqrt2\sigma=\sqrt{E_q/4kT}$ we have $\sqrt2/\sigma=1/(2y\,kT)$, hence

$$\varepsilon_{gas}=1+x\,\frac{D(y)}{y}.$$

For small $y$, $D(y)\approx y$ and Debye's result returns. For large $y$, $D(y)\approx1/2y$, and the response falls to about $2kT/E_q$ of the Debye value. Here $E_q=2.91$ eV and $y=5.3$, so $D(y)/y=0.018$. Thermal electrons cannot form a density ripple this fine at small energy cost. The static reduction drops from 0.10 % to 0.002 %.

The true disturbance also carries the energy lost by the fast electron, $W=3.89$ eV. The lattice cannot follow it, so $\varepsilon$ is replaced by the rough high-frequency value 5.3. That constant belongs to frequencies below the gap; at 3.89 eV the crystal also absorbs, so it serves here only as an estimate. Ignoring thermal spread,

$$X\approx\frac1{3.89-2.91}-\frac1{3.89+2.91}\approx0.9\ \text{eV}^{-1}.$$

This is positive, so $\varepsilon_{gas}<1$: when the recoil energy is well above $kT$, as here, a gas driven above it by more than the thermal spread responds in the phase that strengthens the potential. The full Gaussian average, including the imaginary part that arises when $\omega$ has a small positive imaginary part, gives an increase of the squared element by 0.005 %. For this gas at 300 K and the threshold transfer, the Debye estimate has the wrong sign and overstates the size by a factor of about 20. A complex permittivity such as $7+2i$, which allows for absorption, keeps the sign and makes the factor about 30. Above threshold, the largest allowed transfers can raise the recoil energy $E_q$ above $W$, and the change is then a reduction, also tiny. Electrons heated by the avalanche field respond differently: in the same model the increase at the threshold transfer grows slightly up to about 420 K, then shrinks, and becomes a reduction, also tiny, above $kT\approx0.9$ eV.

## Comparison with a real device

The chosen gap, electron mass and permittivities are typical of GaN. The hole mass is a rough average over anisotropic valence bands. The following variations change one setting at a time and keep static Debye screening.

| Change | $\delta$ (%) |
|---|---|
| Reference | 0.10 |
| $\varepsilon=5.3$ | 0.17 |
| $\varepsilon=1$, no background screening | 0.91 |
| Light-hole limit, $q^2=\kappa^2/2$ | 0.17 |
| 450 K | 0.07 |
| Gap lowered by field broadening | 0.11 |

The field entry takes 3 MV/cm as a rough breakdown field. Equating the potential drop $eF\ell$ over a length $\ell$ to the confinement energy $\hbar^2/2m_r\ell^2$ gives the energy $(\hbar^2e^2F^2/2m_r)^{1/3}=0.27$ eV, by which the gap was lowered. Degeneracy replaces $n/kT$ in $q_D^2$ by the derivative of density with respect to chemical potential, which lowers $q_D^2$ by about 1.5 % at $10^{17}$ cm$^{-3}$.

One assumption that real GaN breaks is the parabolic conduction band. A two-band Kane form, $E(1+\alpha E)=\hbar^2k^2/2m_e$ with $\alpha=(1-m_e/m_0)^2/E_g=0.19$ eV$^{-1}$, shows the trend. Numerical minimization over the final wave vectors then gives $E_{th}=4.6$ eV, $q=5.7$ nm$^{-1}$ and $\delta=0.05$ %. The threshold energy rises by 17 % and the transfer by 46 %. The incoming wave vector becomes 6.7 nm$^{-1}$, beyond the zone boundary at $\pi/c=6.0$ nm$^{-1}$ along the $c$ axis for $c=0.52$ nm. The screw axis of the wurtzite crystal joins the bands in pairs at this boundary, so crossing it does not by itself forbid the state. But a form fitted near zone centre cannot be trusted so far out. The Kane threshold is also far more sensitive to the hole mass than the parabolic one: it is 4.0 eV for $m_h=2.0\,m_0$ and 9.7 eV for $m_h=0.3\,m_0$, against 3.7 and 4.8 eV for parabolic bands, while $\delta$ stays at about 0.05 % or below. Both the Kane and the parabolic thresholds are therefore only rough guides.

Higher valleys and processes involving a reciprocal-lattice vector need the full band structure. For them the test is whether the smallest transfer in the matrix element, among all those differing by reciprocal-lattice vectors, exceeds 1.24 nm$^{-1}$. Where it does, and the terms do not appreciably cancel, one table of squared direct and exchange elements serves to within one percent at $10^{17}$ electrons per cm$^3$ and 300 K, as far as static Debye screening is concerned. The interference term needs more room: for parallel spins, the squared difference of two plain Coulomb terms that both pass the test can still change by almost two percent. Holes made by the avalanche screen too: an equal density of them doubles $q_D^2$ and raises the limit to 1.76 nm$^{-1}$.

The rule does not carry over to a dense transistor channel. In a uniform gas of $10^{19}$ cm$^{-3}$, static long-wave screening with Fermi statistics reduces the squared element at $q_{th}$ by about 4 %. The response at the actual transfer and energy loss is weaker, a change of about 0.6 % in the parabolic model with $\varepsilon=5.3$, but such a channel needs its own check. Near $10^{17}$ cm$^{-3}$ the bands used to build the table deserve the effort instead.
